# Solution key: warped Fermi contour from the Shockley–Chambers tube integral

## Question

A model electron channel in a semiconductor has one occupied subband with twofold spin degeneracy. Its Fermi contour is closed, encloses the states of lower energy and has fourfold symmetry. The relaxation time $\tau$ is constant, the electrons are degenerate and their motion is semiclassical. The field $B$ points along $+z$, normal to the channel, and the electron charge is $-e$. Along the orbit the velocity contains the two lowest harmonics that the symmetry allows.

The following readings were made up for this exercise and rounded as data are (sheet conductances, 1 mS = 1 mA/V):

| Field | $\sigma_{xx}$ (mS) | $\sigma_{yx}$ (mS) |
|---|---|---|
| 0 | 0.901 | 0 by symmetry |
| 6 T | 0.624 | 0.334 |
| 12 T | 0.344 | 0.387 |

Each nonzero conductance has the standard uncertainty $u$ = 0.002 mS, the errors are independent, and the fields are free of error. A separate reading gives the cyclotron mass $m_c$ = (0.40 ± 0.01) $m_e$.

(a) Derive the conductivity as a sum over velocity harmonics. (b) Show that a circular contour does not fit. (c) Infer the mobility, the harmonic content, the electron density, $\tau$ and the shape of the contour. (d) Derive the errors. (e) Test the result with the last row.

## Solution

### (a) Tube integral and harmonics [6 marks]

The equation of motion is $\hbar\dot{\mathbf k}=-e\,\mathbf v\times\mathbf B$. With $\kappa=k_x+ik_y$ and $w=v_x+iv_y$ it reads
$$\dot\kappa=\frac{ieB}{\hbar}\,w .$$
The orbit runs counterclockwise. A strip between the contours $E$ and $E+dE$ has width $dE/(\hbar v)$, and in a time $dt$ the electron covers the length $eBv\,dt/\hbar$. The area element is therefore $d^2k=(eB/\hbar^2)\,dE\,dt$. Integration over one period $T_c$ gives $dA/dE=eBT_c/\hbar^2$, so that
$$\omega_c=\frac{eB}{m_c},\qquad m_c=\frac{\hbar^2}{2\pi}\frac{dA}{dE},\qquad d^2k=\frac{m_c}{\hbar^2}\,dE\,d\varphi,\qquad \varphi=\omega_c t .$$

An electron has travelled without a collision for at least a time $t'$ with probability $e^{-t'/\tau}$. Its mean energy gain from a weak electric field $\boldsymbol{\mathcal E}$ is
$$\Delta=-e\int_0^\infty dt'\,\boldsymbol{\mathcal E}\cdot\mathbf v(t-t')\,e^{-t'/\tau}.$$
The change of the distribution is $(-\partial f_0/\partial E)\,\Delta$, where $-\partial f_0/\partial E=\delta(E-E_F)$ for degenerate electrons. Summing $-e\,v_i$ over the states, with density $2/(2\pi)^2$, yields
$$\sigma_{ij}=\frac{e^2m_c}{2\pi^2\hbar^2\omega_c}\int_0^{2\pi}\!d\varphi\int_0^\infty\! d\varphi'\,v_i(\varphi)\,v_j(\varphi-\varphi')\,e^{-\varphi'/\omega_c\tau}.$$
In a three-dimensional metal with closed orbits each slice $k_H$ contributes such a term, and $\int dk_H/2\pi$ adds them. The prefactor then becomes $e^2/4\pi^3\hbar^2$, with $m_c/\omega_c$ inside the integral over $k_H$.

Write $w=\sum_n v_ne^{in\varphi}$. Fourfold symmetry demands $w(\varphi+\pi/2)=i\,w(\varphi)$, hence $n=1,-3,5,\dots$ It also makes $\langle v_xv_x'\rangle=\langle v_yv_y'\rangle$ and $\langle v_xv_y'\rangle=-\langle v_yv_x'\rangle$, where the prime marks the earlier phase $\varphi-\varphi'$ and the brackets an average over $\varphi$. Therefore
$$\langle w^*(\varphi)\,w(\varphi-\varphi')\rangle=2\langle v_xv_x'\rangle+2i\langle v_xv_y'\rangle=\sum_n|v_n|^2e^{-in\varphi'} .$$
The integral over $\varphi'$ gives, with $x=\omega_c\tau$,
$$\sigma_{xx}+i\sigma_{xy}=\frac{e^2m_c\tau}{2\pi\hbar^2}\sum_n\frac{|v_n|^2}{1+inx}.$$

Keep $n=1$ and $n=-3$, and define $r=|v_{-3}|^2/|v_1|^2$ and $a=e^2m_c\tau|v_1|^2/2\pi\hbar^2$. With $X=\sigma_{xx}$ and $Y=\sigma_{yx}=-\sigma_{xy}$,
$$X=a\left[\frac1{1+x^2}+\frac r{1+9x^2}\right],\quad Y=a\left[\frac x{1+x^2}-\frac{3rx}{1+9x^2}\right],\quad \sigma_0=a(1+r).$$

### (b) The circular contour fails [3 marks]

The three expressions combine to
$$Q\equiv\sigma_0X-X^2-Y^2=\frac{16\,a^2r\,x^2}{(1+x^2)(1+9x^2)} .$$
A circle has $r=0$ and hence $Q=0$. To first order the uncertainty is
$$u_Q=u\sqrt{X^2+(\sigma_0-2X)^2+4Y^2}.$$
The readings at 6 T give $Q$ = 0.0613 mS² with $u_Q$ = 0.0020 mS². The distance from zero is 31 standard uncertainties, so the circle is rejected.

### (c) Inversion [7 marks]

Since $X-iY=a\,[1/(1+ix)+r/(1-3ix)]$, multiply by $(1+ix)(1-3ix)=1+3x^2-2ix$. The real and imaginary parts are
$$(1+3x^2)X-2xY=\sigma_0,\qquad (1+3x^2)Y+2xX=a(3-r)\,x .$$
The first equation contains neither $a$ nor $r$. It is a quadratic in $x$ whose roots have the product $(X-\sigma_0)/3X<0$, so one root is positive:
$$x=\frac{Y+D}{3X},\qquad D=\sqrt{Y^2+3X(\sigma_0-X)} .$$
The second equation supplies
$$P\equiv a(3-r)=\frac Yx+3xY+2X,\qquad a=\frac{\sigma_0+P}4,\qquad r=\frac{3\sigma_0-P}{\sigma_0+P}.$$

The readings at 6 T yield $x$ = 0.602, $P$ = 2.41 mS and $a$ = 0.827 mS.

**Contour and density.** Integrating $d\kappa/d\varphi=i(m_c/\hbar)w$ about the centre of symmetry gives
$$\kappa=k_1\left(e^{i\varphi}-\frac s3e^{-3i\varphi}\right),\qquad k_1=\frac{m_cv_1}\hbar,\qquad s=\frac{v_{-3}}{v_1}=\sqrt r .$$
Here $v_1$ and $v_{-3}$ are taken real and positive. Reversing the sign of $s$ turns the contour by 45° and leaves the conductivities unchanged, so the data do not fix its orientation in the crystal.

The enclosed area is $A=\pi k_1^2(1-r/3)$, and the density is $N=A/2\pi^2$. Since $a=e\mu k_1^2/2\pi$ with $\mu=e\tau/m_c=x/B$,
$$N=\frac{PB}{3ex},\qquad k_1=\sqrt{\frac{2\pi aB}{ex}} .$$
The mass reading then separates the remaining parameters: $\tau=xm_c/eB$ and $v_1=\hbar k_1/m_c$.

The contour radius $|\kappa|$ lies between $k_1(1-s/3)$ and $k_1(1+s/3)$, which gives the ratio
$$\rho=\frac{1+s/3}{1-s/3}.$$
The rate at which the tangent turns has the sign of $1-2s\cos4\varphi-3s^2$, whose smallest value is $(1-3s)(1+s)$. The contour is convex if $r<1/9$.

### (d) Errors [6 marks]

Let a subscript $j$ denote the derivative with respect to $\sigma_0$, $X$ or $Y$. Differentiating the quadratic, and using $6Xx-2Y=2D$, gives
$$x_{\sigma_0}=\frac1{2D},\qquad x_X=-\frac{1+3x^2}{2D},\qquad x_Y=\frac xD .$$
With $g=(3-1/x^2)\,Y$, the definition of $P$ leads to
$$P_{\sigma_0}=g\,x_{\sigma_0},\qquad P_X=2+g\,x_X,\qquad P_Y=\frac1x+3x+g\,x_Y .$$
Let $\delta_j$ be 1 for $j=\sigma_0$ and 0 otherwise. Then
$$r_j=\frac{4(P\delta_j-\sigma_0P_j)}{(\sigma_0+P)^2},\qquad \frac{N_j}N=\frac{P_j}P-\frac{x_j}x,\qquad \frac{k_{1,j}}{k_1}=\frac12\left(\frac{P_j+\delta_j}{4a}-\frac{x_j}x\right).$$
Each parameter $p$ computed from the three conductances has, to first order, $u_p=u\sqrt{\sum_jp_j^2}$. Using the derivatives of the complete formulas takes account of the correlation between $x$ and $P$.

The mass error is independent of the conductances. It adds in quadrature to the relative errors of $x$ and $k_1$, which gives those of $\tau$ and $v_1$. For the shape,
$$u_\rho=\frac{2}{3(1-s/3)^2}\,\frac{u_r}{2s}.$$

The inferred parameters are:

- mobility $\mu$ = 1004 ± 5.5 cm²/(V s)
- harmonic content $r$ = 0.0898 ± 0.0032
- density $N$ = 0.04985 ± 3.1 × 10⁻⁴ nm⁻²
- relaxation time $\tau$ = 0.228 ± 0.0058 ps
- velocity amplitude $v_1$ = 164 ± 4.1 km/s
- wave-number amplitude $k_1$ = 0.568 ± 0.0016 nm⁻¹
- radius ratio $\rho$ = 1.222 ± 0.0043

The relative error of $r$ is 3.5 %, against 0.63 % for $N$, because $r$ rests on the difference $3\sigma_0-P$ of two larger quantities. For $\tau$ and $v_1$ the mass reading is the larger source of error. The value of $r$ lies 6.8 standard uncertainties below $1/9$, so within this model the data favour a convex contour.

**Error to avoid.** With $r=0$ the formulas of part (a) give the density $B(X^2+Y^2)/eY$. Applied to the readings at 6 T, this expression exceeds the inferred $N$ by 13 %. No marks are given for a density found in this way.

### (e) Test at the second field [3 marks]

At constant $\tau$, $x$ is proportional to $B$, so at 12 T it equals 1.20. The parameters from part (c) predict $\sigma_{xx}$ = 0.342 mS and $\sigma_{yx}$ = 0.387 mS. Both differ from the readings by less than $u$. Neither reading entered the inversion, so the two-harmonic model with constant $\tau$ passes this test.